# Bound states of open lattices from evanescent lead solutions

## What symmetry and dimensions fix

Take an electron wire of width \(w\) that opens into a dot of width \(D\) and length \(L\), with hard walls and the mirror plane \(y\to-y\). The only scales are \(\hbar^2/m\) and the lengths, so every bound energy has the form

\[
E_b=\frac{\hbar^2}{2m w^2}\,F\!\left(\frac Dw,\frac Lw\right).
\]

The mirror commutes with the Hamiltonian, so states are even or odd in \(y\). The first subband of the wire is even and starts at \(E_1\); the second is odd and starts at \(E_2\). An odd state with \(E_1<E_b<E_2\) lies inside the even continuum but has nothing odd to decay into, so it can be bound. It is a bound state in the continuum.

The scheme below finds such states, and ordinary ones, for the infinite system. It does not need to know the symmetry. It treats one-particle lattice Hamiltonians with periodic leads.

## Lead solutions that decay

Collect all leads into one, with block-diagonal matrices, having \(m\) orbitals per cell. The cells \(j=1,2,\dots\) run outward. Let \(H_0\) be the cell Hamiltonian and \(V\) the hopping from cell \(j-1\) to cell \(j\), assumed invertible. At real \(E\),

\[
V\psi_{j-1}+(H_0-E)\psi_j+V^\dagger\psi_{j+1}=0 .\tag{1}
\]

The device has \(n\) sites, Hamiltonian \(H_S\) and amplitudes \(\psi\). The matrix \(P\) selects the sites that touch cell 1, and \(\psi_0=P\psi\). Solving (1) for \(\psi_{j+1}\) gives a transfer matrix for the pair \(s_j=(\psi_j,\psi_{j+1})\):

\[
s_{j+1}=Ts_j,\qquad
T=\begin{pmatrix}0&1\\-(V^\dagger)^{-1}V&(V^\dagger)^{-1}(E-H_0)\end{pmatrix}.
\]

An ordered Schur decomposition places the eigenvalues with \(|\lambda|<1\) first. Its leading \(k\) columns, split into upper and lower halves \(X_0,X_1\), are orthonormal and obey

\[
T\begin{pmatrix}X_0\\X_1\end{pmatrix}=\begin{pmatrix}X_0\\X_1\end{pmatrix}R,
\qquad \psi_j=X_0R^jc,\quad \psi_{j+1}=X_1R^jc .
\]

The first row says \(X_1=X_0R\). A Schur basis stays orthonormal when eigenvectors of \(T\) merge. These are all the normalizable lead solutions: normalizability requires \(s_j=T^js_0\to0\), and a component of \(s_0\) belonging to \(|\lambda|\ge1\) does not tend to zero.

**Wronskian.** Let \(\chi,\eta\) solve (1) at the same real \(E\). Multiply the equation for \(\eta\) by \(\chi_j^\dagger\), and the adjoint equation for \(\chi\) by \(\eta_j\). Both contain \(\chi_j^\dagger(H_0-E)\eta_j\), which cancels on subtraction. What remains is \(\omega_j=\omega_{j-1}\), with

\[
\omega_j=\chi_{j+1}^\dagger V\eta_j-\chi_j^\dagger V^\dagger\eta_{j+1}.
\]

Two consequences follow.

- Write \(\omega_j=s_\chi^\dagger Js_\eta\), where \(J\) is invertible because \(V\) is. Then \(T^\dagger JT=J\), or \(JTJ^{-1}=(T^\dagger)^{-1}\), so eigenvalues pair as \(\lambda\leftrightarrow1/\lambda^*\). If \(2p\) of the \(2m\) eigenvalues lie on the unit circle, \(k=m-p\).
- For two decaying solutions \(\omega_j\to0\), hence \(\omega_0=0\), and
\[
B\equiv X_1^\dagger VX_0=X_0^\dagger V^\dagger X_1=B^\dagger .\tag{2}
\]

## The matching condition

The device equation and the joining of device to lead are

\[
(H_S-E)\psi+P^\dagger V^\dagger X_1c=0,\qquad V(P\psi-X_0c)=0 .\tag{3}
\]

A nonzero solution \((\psi,c)\) exists if and only if \(E\) has a bound state. If a bound state exists, \((P\psi,\psi_1)\) starts a decaying solution, so \(P\psi=X_0c\) and \(\psi_1=X_1c\), which gives (3). Conversely, (3) defines a normalizable state that satisfies every equation of the infinite system. It does not vanish: \(\psi=0\) and \(\psi_1=0\) would give \(X_0c=X_1c=0\), and then \(c=0\) because the columns are orthonormal.

There are \(n+m\) equations for \(n+m-p\) unknowns. In a gap \(p=0\) and the system is square. In a continuum there are \(p\) surplus conditions, which is why embedded states need a symmetry or a tuned parameter.

To obtain a Hermitian problem, project the second equation of (3) with \(X_1^\dagger\). With (2),

\[
W(E)\begin{pmatrix}\psi\\c\end{pmatrix}=0,\qquad
W=\begin{pmatrix}H_S-E&P^\dagger V^\dagger X_1\\X_1^\dagger VP&-B\end{pmatrix}.\tag{4}
\]

This condition is necessary. It becomes sufficient when the part lost in the projection also vanishes. Define

\[
\text{leak}=\frac{|V\delta|}{\sqrt N},\quad \delta=P\psi-X_0c,\qquad
N=|\psi|^2+\sum_{j\ge1}|X_0R^jc|^2 .
\]

The infinite sum is \(c^\dagger Yc\), where \(Y=X_1^\dagger X_1+R^\dagger YR\) is a discrete Lyapunov equation. A zero of \(W\) is a candidate; a candidate with zero leak is a bound state.

## Slope of the eigenvalues, and Newton's step

Let \(w(E)\) be a simple eigenvalue of \(W\) with unit vector \(x=(\psi,c)\). Away from thresholds the decaying subspace varies smoothly, so a smooth orthonormal basis exists. Another orthonormal basis rotates \(W\) unitarily and leaves \(w\) unchanged. Hence \(w'=x^\dagger W'x\), with \(x\) held fixed.

Put \(\chi_j(E)=X_0R^jc\) at fixed \(c\), a prime denoting \(d/dE\). From

\[
x^\dagger Wx=\psi^\dagger(H_S-E)\psi+2\,\mathrm{Re}\,(P\psi)^\dagger V^\dagger\chi_1-\chi_1^\dagger V\chi_0
\]

and \(P\psi=\chi_0+\delta\),

\[
w'=-|\psi|^2+2\,\mathrm{Re}\,(\chi_0+\delta)^\dagger V^\dagger\chi_1'-\chi_1'^\dagger V\chi_0-\chi_1^\dagger V\chi_0' .
\]

The third term cancels one of the two conjugate halves of \(2\,\mathrm{Re}\,\chi_0^\dagger V^\dagger\chi_1'\), leaving

\[
w'=-|\psi|^2-\Omega_0+2\,\mathrm{Re}\,\delta^\dagger V^\dagger\chi_1',\qquad
\Omega_j=\chi_{j+1}^\dagger V\chi_j'-\chi_j^\dagger V^\dagger\chi_{j+1}' .
\]

Differentiating (1) gives \(V\chi'_{j-1}+(H_0-E)\chi'_j+V^\dagger\chi'_{j+1}=\chi_j\). Multiply by \(\chi_j^\dagger\) and subtract the adjoint of (1) times \(\chi_j'\). The \(H_0-E\) terms cancel and \(|\chi_j|^2=\Omega_{j-1}-\Omega_j\). The sum over \(j\ge1\) telescopes to \(\Omega_0\), since \(\Omega_j\to0\). Therefore

\[
\frac{dw}{dE}=-N+2\,\mathrm{Re}\,\delta^\dagger V^\dagger\chi_1' .\tag{5}
\]

At a bound state \(\delta=0\) and the slope is \(-N\), minus the squared norm over the infinite system. Newton's step is thus \(E\leftarrow E+w/N\), with no numerical derivative. Near a simple bound state the slope used is wrong by a term that vanishes with the energy error, so convergence is quadratic.

**Separable leads.** Let \(V=-t\,\mathbb 1\), with transverse modes independent of \(E\). The columns of \(X_1\) span the closed transverse modes, and \(\chi_1'\) stays in that span. At a zero of \(W\), the second row of (4) reads \(X_1^\dagger V\delta=0\), so \(\delta\) is orthogonal to it. The last term of (5) vanishes, and every candidate crosses zero downward with slope \(-N\). Consequently the number \(n_-(E)\) of negative eigenvalues of \(W\) rises by one at each simple candidate, and bisection on \(n_-\) isolates every candidate in a window between thresholds. Candidates with nonzero leak are states of the system whose open lead channels have been cut off.

## False roots in a gap

In a gap \(X_1\) is square. If it is invertible, (4) implies \(\delta=0\). It is singular when \(X_1c=0\) for some \(c\ne0\), that is, when a decaying solution has \(\chi_1=0\). This is a surface state of the lead ended by a hard wall. Because \(X_1=X_0R\) with \(R\) invertible, \(X_0\) is singular too, and the usual self-energy \(V^\dagger X_1X_0^{-1}\) is undefined. Equations (3) remain regular.

The projection, however, acquires a false root \(x=(0,c)\): its upper row is \(P^\dagger V^\dagger X_1c=0\), and by (2) its lower row is \(-X_0^\dagger V^\dagger X_1c=0\). Its leak is nonzero, since \(X_0c=0\) as well would force \(c=0\). With \(\psi=0\) and \(\chi_1=0\), the slope is \(w'=-\chi_1'^\dagger V\chi_0\), while \(N=\Omega_0=-\chi_0^\dagger V^\dagger\chi_1'\). Since \(N\) is real, \(w'=+N\). The step \(E\leftarrow E+w/N\) therefore doubles a small distance from a false root instead of removing it, so such roots must be refined by bisection. If all crossings between two energies \(E_{\rm lo}<E_{\rm hi}\) in the same gap are simple and of these two kinds,

\[
n_-(E_{\rm hi})-n_-(E_{\rm lo})=N_{\rm bound}-N_{\rm surface}.
\]

A two-orbital lead shows this. In units of its largest hopping,

\[
H_0=\begin{pmatrix}0&0.5\\0.5&0\end{pmatrix},\;
V=\begin{pmatrix}0&1\\0.1&0\end{pmatrix},\;
H_S=\begin{pmatrix}0.3&0.2\\0.2&-0.1\end{pmatrix},\; P=\mathbb 1 .
\]

At \(E=0\) the first orbital obeys \(\lambda^2+0.5\lambda+0.1=0\). The roots are complex with \(|\lambda|^2=0.1\), so both decaying solutions live on that orbital and \(X_0\) has rank one. The scan from \(-0.59\) to \(0.59\) finds a false root at zero with leak 0.886 and slope \(+0.01273\), equal to its norm. It also finds a bound state at 0.28692421, which a chain of 80 cells reproduces. The net change of \(n_-\) is \(1-1=0\): the count alone would have missed the state.

## Pseudocode and cost

```
solve(E):
    X0, X1, R = ordered Schur form of T(E), |lambda| < 1 first
    build W; (w, x) = eigenpair nearest zero
    N = |psi|^2 + c^† Y c        # Lyapunov equation for Y
    return w, N, |V(P psi - X0 c)| / sqrt(N)

for each energy window free of thresholds, including the one below the lowest:
    separable lead: isolate each jump of n_-(E) by bisection
    other leads:    scan the eigenvalues of W for sign changes
    for each isolated root:
        separable lead: refine it by E <- E + w/N
        other leads:    refine it by bisection
        keep it as a bound state if leak < tolerance
```

With dense matrices one evaluation costs \(O(m^3)\) for the Schur form and \(O((n+k)^3)\) for the eigenvalues, with \(O((n+k)^2)\) storage. No lead cells beyond the first enter the matrix, however slowly the state decays.

## Worked example

Take \(w=50\) nm, \(D=100\) nm, \(L=60\) nm, \(m=0.067\,m_e\) and a square grid of \(a=5\) nm. Then \(t=\hbar^2/2ma^2=22.746\) meV. The wire has 9 rows, and its thresholds are \(E_\nu=2t[1-\cos(\nu\pi/10)]\):

\[
E_1=45.492\times0.048943=2.227\ \text{meV},\quad
E_2=45.492\times0.19098=8.688\ \text{meV}.
\]

The device has 209 sites and the two leads together have 18 orbitals per cell. Between the thresholds one channel per lead is open, so \(k=16\) and \(W\) has size 225. Below \(E_1\) all channels are closed and \(k=18\). The candidates in the two windows are:

| \(E\) (meV) | leak (meV) | reading |
|---|---|---|
| 1.4024 | \(3\times10^{-14}\) | bound, below \(E_1\) |
| 3.5855 | \(4\times10^{-14}\) | bound, embedded |
| 6.4822 | 1.74 | not bound |
| 6.5954 | 5.48 | not bound |
| 7.2360 | \(5\times10^{-14}\) | bound, embedded |

An independent calculation places a wall on the axis, which keeps odd states only and removes the continuum below \(E_2\). With leads of 2000 nm it gives 3.585460 and 7.236048 meV, the same two embedded energies. In the full wire with such leads, the nearest other level lies just 0.016 meV from the first embedded one. Finite diagonalization therefore returns the bound state among box levels, from which it must still be separated.

The first embedded state lies \(8.688-3.585=5.103\) meV below \(E_2\). Its slowest lead component obeys \(\cosh\kappa a=1+5.103/45.492=1.1122\), so \(\kappa a=0.469\) and \(1/\kappa=10.7\) nm. The dot holds 98.7% of the probability. Newton's method started 0.1 meV away leaves errors of \(1.8\times10^{-5}\) and then \(6\times10^{-13}\) meV.

**A state without mirror protection.** Take a chain with hopping \(-1\) and attach side orbitals of energy \(\varepsilon\) to sites 0 and 5, with couplings 0.4 and 0.7. A wave \(\sin(2\pi j/5)\) between them vanishes at both sites. The side orbitals then require \(\varepsilon=E\), and their amplitudes cancel the hopping into sites 0 and 5. The state is bound at \(E=-2\cos(2\pi/5)=-0.618\), inside the band. Here \(k=0\) and \(W=H_S-E\). The scheme returns this energy; the other candidates inside the band have leaks of at least 0.35.

## When the symmetry is broken

Let a potential \(U\) inside the dot be odd in \(y\). Split the infinite system into \(|\Psi\rangle\), the embedded state, and the rest, with projector \(Q\). As \(\Psi\) is an eigenstate of \(H\), only \(U\) couples the two parts. Eliminating the rest gives

\[
E-E_b-\langle U\rangle-\langle\Psi|UQ\,(E-QHQ-QUQ)^{-1}QU|\Psi\rangle=0 .
\]

Parity makes \(\langle U\rangle=0\). To second order, drop \(U\) from the inverse and set \(E=E_b+i0\):

\[
\Delta E-\tfrac i2\Gamma=\langle\Psi|U\,G_Q(E_b+i0)\,U|\Psi\rangle .
\]

For a linear tilt with a total drop of 0.5 meV across the dot, this gives \(\Delta E=-1.537\times10^{-3}\) and \(\Gamma=4.44\times10^{-3}\) meV. The complex pole of the tilted system, found with outgoing waves in the open channels, gives \(-1.538\times10^{-3}\) and \(4.43\times10^{-3}\) meV. With \(\hbar=0.6582\) meV ps, the lifetime is \(\hbar/\Gamma=0.6582/0.004433\approx148\) ps. Doubling the tilt multiplies the width by 3.98, close to the quadratic law.

The leak is linear: 0.0225 meV at a tilt of 0.05 meV and 0.224 meV at 0.5 meV. It is a coupling to the open channels, not a width. Extrapolated linearly, a leak tolerance of \(10^{-8}\) meV cannot tell a bound state from a resonance when the tilt is below about \(2\times10^{-8}\) meV.

## Stability and failure modes

- **Thresholds.** As \(E\) approaches a threshold from the side where its channel is closed, the decaying \(|\lambda|\) of that channel tends to 1 and the tail of a state that uses it grows without limit. The windows above stop \(10^{-3}\) meV short of each threshold; a state in that margin would be missed.
- **Degenerate candidates.** If \(W\) has several zero eigenvalues at one energy, a bound state may be a combination of their vectors. Minimize the leak over the whole null space.
- **General leads in a continuum.** The last term of (5) need not vanish. Crossings may go either way and cancel in \(n_-\), so follow the eigenvalues themselves on a fine scan.
- **Singular \(V\).** The transfer matrix does not exist, and the derivation above does not apply as it stands.
- **Grid error.** The error of finite leads is gone, but that of the grid remains. At \(a=5,\,2.5,\,1.25,\,0.625\) nm, with the geometry fixed, the first embedded energy is 3.58546, 3.58526, 3.58185 and 3.57968 meV. The agreement of the first two is misleading. Lattice dispersion gives an error of order \(a^2\). At the 270° inner corners \(\psi\sim r^{2/3}\), and the energy \(\int|\nabla\psi|^2\) within a distance \(a\) scales as \(a^{4/3}\). A fit of both powers to the three finer grids gives \(-0.029\) and \(+0.037\) meV at 5 nm, which nearly cancel. The fitted limit is 3.578 meV, so the 5 nm value is about 0.008 meV too high.

## Beside a real device

The mass and lengths are roughly those of a gated GaAs electron wire. A large omission is electron repulsion. As a rough measure, an isolated conducting disc of the dot's area, radius 43.7 nm, in a medium of relative permittivity about 13 has a charging energy \(e^2/(8\epsilon_0\epsilon_r r)\approx4.0\) meV; nearby gates would reduce it. That is comparable with the 5.1 meV separating the state from \(E_2\), so the energies hold for one electron and not for a filled dot. A vertical confinement energy \(E_z\) of roughly 50 meV raises the mass. Two coupled bands with gap \(E_g\) give \(E\approx s-(1-m/m_e)^2s^2/E_g\) with \(s=\hbar^2k^2/2m\), so the cross term between vertical and in-plane motion raises the in-plane mass by the fraction \(2(1-m/m_e)^2T_z/E_g\), where \(T_z\) is the mean vertical kinetic energy. In a hard-walled square well \(T_z=E_z\). With \(E_g\approx1.4\) eV (the room-temperature gap; about 1.5 eV at low temperature, which lowers the fraction slightly) the rise is about 6% and the level drops by about 0.2 meV. In the roughly triangular well of a gated heterojunction the virial theorem gives \(T_z=E_z/3\), so the rise is about 2% and the drop about 0.07 meV. Gate-defined walls are soft, so the effective lengths are uncertain. If all of them are 5% larger, the scaling law of the first section gives \(3.585\,(1/1.05^2-1)=-0.33\) meV. Real gates also break the mirror symmetry, which turns the embedded state into a resonance. Phonon emission into the first subband is possible even with perfect symmetry; an assumed lifetime of 1 ns would add \(7\times10^{-4}\) meV of width. At 0.1 K the thermal energy is 0.0086 meV, about twice the width found for the 0.5 meV tilt, so thermal averaging would blur that resonance. The numerical output follows.

## Computed results

```
chain: analytic / found energy = -0.61803399 / -0.61803399 hopping
chain: smallest leak of other candidates = 0.3520 hopping
two-orbital lead: bound energies = [0.28692421] hopping
  long finite chain gives = [0.28692421] hopping
  false root: |energy| = 2.8e-16, leak = 0.8863 hopping
  false root: slope = 0.01273, norm = 0.01273 (dimensionless)
  smallest singular value of X0 there = 3.8e-16
  change in negative count = 0
wire width, dot width, dot length = 50.0, 100.0, 60.0 nm
mass = 0.067 m_e, grid = 5.0 nm, hopping = 22.7462 meV
device sites = 209, orbitals per cell, both leads = 18
decaying solutions between thresholds = 16
thresholds 1, 2 = 2.22655, 8.68826 meV
below threshold 1: E = 1.402428 meV, leak = 3.2e-14 meV
between thresholds: E = 3.585460 meV, leak = 4.25e-14 meV
between thresholds: E = 6.482162 meV, leak = 1.74e+00 meV
between thresholds: E = 6.595447 meV, leak = 5.48e+00 meV
between thresholds: E = 7.236048 meV, leak = 4.92e-14 meV
finite lattice, odd sector: [3.58546  7.236048] meV
finite lattice, below threshold 1: [1.402428] meV
first embedded state: E = 3.585460 meV = 0.003585460 eV
  above threshold 1 by 1.35891, below 2 by 5.10280 meV
  weight in dot = 0.986599, in leads = 0.013401
  amplitude decay length of slowest odd mode = 10.654 nm
  nearest other box level, 2000 nm leads = 0.01562 meV away
  Newton errors: 1.0e-01 1.8e-05 6.3e-13 2.5e-14 4.5e-14 meV
tilt across dot = 0.5 meV
  shift: second order = -1.5370e-03, pole = -1.5378e-03 meV
  width: second order = 4.4389e-03, pole = 4.4326e-03 meV
  lifetime = 148.5 ps
  width ratio for doubled tilt = 3.9829
  leak at tilt 0.05 and 0.5 meV = 2.2476e-02, 2.2405e-01 meV
grid 5, 2.5, 1.25, 0.625 nm: E = [3.58546 3.58526 3.58185 3.57968] meV
  0.625 nm value predicted from coarser grids = 3.57966 meV
  fitted zero-spacing limit = 3.57781 meV, 5 nm error = 0.00765 meV
  fitted parts at 5 nm: corners 0.0373, dispersion -0.0294 meV
rough inputs: permittivity 12.9, gap 1.42 eV, vertical energy 0.05 eV
charging energy, disc radius 43.7 nm = 4.012 meV
mass rise = 6.1 percent, shift = -0.207 meV
all lengths 5 percent larger: shift = -0.333 meV
phonon lifetime 1.0 ns (rough): width = 6.58e-04 meV
thermal energy at 0.1 K = 0.0086 meV
```
